Counting the oxygen vacancies in a hafnia filament

**Problem**

A resistive memory cell has a thin film of hafnia, HfO₂, between two electrodes. In its conducting state the film is bridged by a filament that has lost part of its oxygen. Take the filament to be a cylinder of diameter d = 5 nm and length L = 5 nm, with ten percent of its oxygen missing. The film density is about 9.7 g/cm³, a rough typical value.

(a) Estimate the number of oxygen vacancies in the filament.
(b) Check the estimate against the crystal structure of hafnia.
(c) How much would the number vary between filaments of identical size and average composition?
(d) Which assumptions about the filament matter most?

**What "ten percent missing" means**

An oxygen vacancy is an oxygen site of the crystal with no oxygen atom on it. Let δ be the fraction of oxygen sites that are empty. I read the problem as δ = 0.10: one site in ten is empty.

Each formula unit HfO₂ has one hafnium atom and two oxygen sites. If a fraction δ of these sites is empty, the oxygen left per hafnium atom is

2(1 − δ) = 2 × 0.90 = 1.80.

The composition is therefore HfO₁.₈. If it is written as HfO₂₋ₓ, then x = 2δ = 0.2. The factor 2 matters: a filament described by x = 0.1 has the composition HfO₁.₉, only five percent of its oxygen sites are empty, and it holds half as many vacancies.

Going from a composition to a vacancy count also needs an assumption about the other defects. Let a region have N_f formula units of hafnia sites, N_V oxygen vacancies, N_O,i extra oxygen atoms between the regular sites, and N_Hf,i extra hafnium atoms between them. With no hafnium site empty, the ratio of oxygen to hafnium atoms is

O/Hf = (2N_f − N_V + N_O,i) / (N_f + N_Hf,i).

A ratio of 1.8 can thus come from missing oxygen, from extra hafnium, or from both. I set both interstitial numbers to zero, so that the whole deficiency consists of vacancies. The charge of the vacancies plays no part in the count.

**(a) The estimate**

The count is a product of three factors: the filament volume V, the number n_O of oxygen sites per unit volume, and the empty fraction δ.

The cross-section of the cylinder has area π(d/2)² = πd²/4. Multiplying by the length gives

V = πd²L/4 = π × (5 nm)² × (5 nm) / 4 = 98.2 nm³.

For the site density, start from one cubic centimetre of film. Its mass in grams is ρ, and dividing by the molar mass M gives the number of moles of HfO₂. Avogadro's constant N_A turns moles into formula units, and each formula unit brings two oxygen sites:

n_O = 2ρN_A/M.

With M = 210.49 g/mol,

n_O = 2 × 9.7 × 6.022×10²³ / 210.49 per cm³ = 5.55×10²² per cm³.

One centimetre is 10⁷ nm, so one cubic centimetre is 10²¹ nm³, and

n_O = 55.5 per nm³.

The density ρ here is that of the film before it loses oxygen. This is the right one to use, because n_O counts sites, whether filled or empty. The assumption is that the lattice keeps its volume when oxygen leaves; part (d) looks at what happens if it does not.

The filament contains

N = n_O V = 5449

oxygen sites, and the number of vacancies is

N_V = δN = 0.10 × 5449 = 545.

The inputs do not justify three digits. The result is about 550, or roughly 500 as an order-of-magnitude statement. It can be found without a calculator: the volume is close to 100 nm³, there are about 55 oxygen sites in each cubic nanometre, and a tenth of 5500 is 550.

The vacancy density is δn_O = 5.55 per nm³. Each vacancy therefore has on average a volume 1/(δn_O) to itself, and a cube of that volume has the edge

(δn_O)^(−1/3) = 0.56 nm.

This length describes how crowded the vacancies are. It is not the mean distance to the nearest neighbour, which depends on how the vacancies are arranged. It is close to the edge of one crystal cell of hafnia, so the defects are far from isolated, and properties worked out for a single vacancy in a perfect crystal need not carry over to the filament.

**(b) A check from the crystal structure**

The site density can also be found without the mass density. At room temperature and pressure the stable form of hafnia is monoclinic. Its repeating cell has edges of roughly a = 0.512 nm, b = 0.517 nm and c = 0.529 nm. The edge b is perpendicular to the other two, which enclose an angle β of roughly 99.2°.

The face spanned by a and c is a parallelogram of area ac sin β. Since b is perpendicular to this face, the cell volume is

V_cell = abc sin β = 0.1382 nm³.

The cell holds four formula units, hence eight oxygen sites, and

n_O = 8/V_cell = 57.9 per nm³.

For the same cylinder this gives 5682 sites, and a tenth of them is 568. The crystal value is about 4 % above the film value, because the assumed film is slightly less dense than the ideal crystal described by these cell edges. Both inputs are rough, and the difference has no bearing on the estimate.

Both routes multiply a volume by a density, as if the sites were a continuous fluid. A real cylinder cuts through a lattice of separate points, and it is fair to ask whether the product still gives the right number when the object is only about ten cells across.

On average it does. Take one of the eight oxygen sites of the cell. Its copies lie at the points R + s, where R runs over the lattice vectors and s is the position of the site within the cell. Let the crystal be shifted at random relative to the cylinder, so that s is spread evenly over one cell. Define F(r) as 1 inside the cylinder and 0 outside. The average number of copies inside is

⟨N₁⟩ = (1/V_cell) ∫_cell Σ_R F(R + s) d³s.

As s covers one cell and R runs over all lattice vectors, the point R + s covers all space once. The sum of integrals is therefore a single integral over all space:

⟨N₁⟩ = (1/V_cell) ∫ F(r) d³r = V/V_cell.

Each of the eight sites contributes the same amount, so ⟨N⟩ = 8V/V_cell. This holds for a body of any shape and size. A single cylinder may deviate from the average, and the argument does not say by how much.

The deviation was found by direct counting. The monoclinic crystal was built atom by atom, and 600 cylinders of the given size were placed in it at random positions and orientations. They contained 5682 oxygen sites on average, with a standard deviation of 10 (this shifts by about 1 with slightly different cell data). For randomly oriented cylinders, the graininess of the lattice thus changes the number of sites by about 0.2 %, and the number of vacancies by about δ × 10 = 1. If the flat ends of the cylinder lie along crystal planes, whole layers of sites can enter or leave together, and the variation is larger: for several low-index orientations it is about 0.5 to 1.7 % of the number of sites, which is still below the random spread found in part (c).

**(c) Variation between identical filaments**

Suppose that each oxygen site is empty with probability δ, independently of all the others. Give site i a number e_i that is 1 if the site is empty and 0 if it is filled. The number of vacancies is the sum of all e_i.

The average of e_i is

⟨e_i⟩ = 1 × δ + 0 × (1 − δ) = δ,

so the average number of vacancies is δN, as before. Since e_i is either 0 or 1, its square equals itself, and its variance is

⟨e_i²⟩ − ⟨e_i⟩² = δ − δ² = δ(1 − δ).

Variances of independent quantities add. The standard deviation of the number of vacancies is therefore

σ = √[Nδ(1 − δ)] = √(5449 × 0.10 × 0.90) = 22.

This is 4.1 % of the 545 vacancies. In the 600 cylinders cut from the crystal, each oxygen site was emptied at random with probability 0.10. The count was 569 vacancies on average with a standard deviation of 23, and the formula with N = 5682 also gives 23.

Dividing σ by N_V = δN shows how the relative spread depends on size:

σ/N_V = √[(1 − δ)/(δN)] = √[(1 − δ)/N_V].

For small δ this becomes 1/√N_V, the usual result for rare independent events. At fixed δ, a filament with a quarter of the volume has twice the relative spread. Relative to its average, the count therefore becomes less reproducible as the filament shrinks, although the spread σ itself becomes smaller.

The two results of this part rest on different assumptions. The average δN needs only that each site is empty with average probability δ, because the average of a sum is the sum of the averages even when the sites influence one another. The formula for the spread needs more: the covariances between different sites must add up to zero, which independence guarantees. Suppose instead that the vacancies come in tightly bound pairs, and that the pairs are rare and independent. Neglect for the moment the pairs that the filament's boundary cuts in two. The number of pairs P then has a variance equal to its average. Since N_V = 2P, the variance of N_V is 4⟨P⟩ = 2⟨N_V⟩, twice the value for rare single vacancies, and the spread is larger by a factor √2. This is an idealised limit. In a filament this small, about 15 % of the nearest-neighbour pairs that touch it are cut by the boundary, and at δ = 0.10 the pairs are not rare. The factor is then closer to 1.3. If, on the other hand, every filament were made by removing one and the same number of oxygen atoms, the total would not vary at all.

**(d) Which assumptions matter**

Putting the factors together gives

N_V = δ × (2ρN_A/M) × πd²L/4.

The count is proportional to δ, to ρ and to L, but to the square of d. For equal small relative errors, the diameter therefore counts double. With everything else held fixed, a diameter of 5.5 nm instead of 5 nm multiplies the count by 1.1² = 1.21, and a diameter of 4.5 nm multiplies it by 0.9² = 0.81.

The cylinder is itself an assumption. Consider two other shapes.

*A filament that narrows.* Let the diameter change evenly from d₁ at one electrode to d₂ at the other. At a distance z from the first electrode it is

d(z) = d₁ + (d₂ − d₁)z/L.

The volume is the integral of the cross-section over the length. With u = z/L,

V = (πL/4) ∫₀¹ [d₁ + (d₂ − d₁)u]² du
= (πL/4) [d₁² + d₁(d₂ − d₁) + (d₂ − d₁)²/3].

Bring the bracket over the common denominator 3. Its numerator is

3d₁² + 3d₁d₂ − 3d₁² + d₂² − 2d₁d₂ + d₁² = d₁² + d₁d₂ + d₂²,

and so

V = πL(d₁² + d₁d₂ + d₂²)/12.

For d₁ = d₂ = d this returns πd²L/4, as it must. For a filament that narrows from 5 nm to 3 nm, the ratio to the full cylinder is (25 + 15 + 9)/75 = 0.65. The count falls by 35 %, to 356.

*A filament with a soft edge.* Oxygen can move, so the deficiency may fade gradually into the surrounding oxide. As a simple model, let the empty fraction at a distance r from the axis be

δ(r) = δ exp(−r²/2w²),

with the peak value δ = 0.10 on the axis. Define the diameter d as the full width at half maximum, so that δ(r) has dropped to δ/2 at r = d/2:

exp(−d²/8w²) = 1/2, hence w² = d²/(8 ln 2).

A thin ring of radius r and width dr has area 2πr dr. Summing over all rings gives

N_V = n_O L δ ∫₀^∞ exp(−r²/2w²) 2πr dr.

Since the derivative of −w² exp(−r²/2w²) is r exp(−r²/2w²), the integral equals 2πw². Inserting w² gives

N_V = n_O L δ × πd²/(4 ln 2).

This is the result for the sharp cylinder divided by ln 2. The count rises by 44 %, to 786.

The increase comes from the tail. If the integral stops at r = d/2, it gives 2πw²(1 − 1/2), exactly half of the total. So 393 vacancies lie inside the nominal diameter and as many lie outside it. The inner region holds fewer than the 545 of the sharp cylinder, because its deficiency is below the peak value everywhere except on the axis. For a soft filament, "the number of vacancies in the filament" depends on where one says the filament ends.

The table collects these cases and a few others. In each row only the named item differs from the filament of part (a), and the change is relative to its 545 vacancies.

| Case | Vacancies | Change |
|---|---|---|
| Filament of part (a) | 545 | – |
| Film density 9.0 g/cm³ | 506 | −7 % |
| Diameter 4.5 nm | 441 | −19 % |
| Diameter 5.5 nm | 659 | +21 % |
| 8 % of sites empty | 436 | −20 % |
| 12 % of sites empty | 654 | +20 % |
| HfO₁.₉ (5 % of sites empty) | 272 | −50 % |
| Narrowing from 5 to 3 nm | 356 | −35 % |
| Soft edge, half maximum at d/2 | 786 | +44 % |

The two changes of shape move the result by much more than the random spread of 4.1 %. A better value for the film density would improve the estimate little as long as the shape is unknown.

Two further effects are small for the trial values used here. The lattice may swell or shrink when it loses oxygen. For a trial value of 1 % linear expansion, with the outer size of the filament held at 5 nm, the site density changes by the factor 1.01⁻³, and the count falls by 2.9 %. Heat acts in the same way. A rough expansion coefficient of 6×10⁻⁶ per K and a temperature rise of 700 K, as a rough figure for a filament heated by its own current, give a linear expansion of 0.42 % and lower the count by 1.2 %. In both cases the loss arises because the stretched lattice fits fewer sites into a fixed volume. If the filament's boundary moved with the lattice, the number of sites inside would not change.

**The estimate beside a real device**

The length and the diameter of 5 nm are given values of this problem, and a real device may have others. The ten percent deficiency stands for a strongly reduced oxide; it is a chosen value, not a measured constant of such devices, and it may differ from cell to cell and along one filament. Deposited films can also be amorphous or contain other crystal forms. The site density then has to come from the film's own mass density, as in part (a), and in an amorphous film a "vacancy" means an oxygen atom missing relative to the composition HfO₂, since there is no lattice of sites to compare with. A real filament also need not be a uniform cylinder with a sharp edge. For the two alternative shapes treated here, the count lies between 356 and 786, within a factor of 1.6 of 500.

The same formula gives a feeling for what switching involves. Suppose that the cell is turned off by refilling all the vacancies in a slice 1 nm thick, with the rest of the filament unchanged. The count is proportional to length, so the slice holds on average a fifth of the total:

545/5 = 109 vacancies.

In this picture about a hundred oxygen atoms have to return to open the gap. For independent sites the relative spread of that number is √(0.90/109), or about 9 %, roughly twice that of the whole filament. The slice is only about two cells thick. If its faces lie along crystal planes, the number of sites in it also varies by a few percent, and the total spread rises to about 10 %. If the sites are independent, the vacancy count in the slice that does the switching thus varies more, relative to its average, than the count in the whole filament. How strongly this affects the resistance is a separate question, because the current depends on where the vacancies sit as well as on how many there are.

The numerical output below lists the inputs and results with their units.

Numbers as computed

```
Filament diameter: 5.0 nm
Filament length: 5.0 nm
Empty fraction of oxygen sites: 0.10
Film density (rough): 9.7 g/cm^3
Molar mass of HfO2: 210.49 g/mol
Filament volume: 98.2 nm^3
Oxygen site density: 55.5 per nm^3
Oxygen sites in filament: 5449
VACANCIES IN FILAMENT: 545
Vacancy density: 5.55 per nm^3
Mean vacancy spacing (density^-1/3): 0.56 nm
Random spread, independent sites: 22 vacancies
Random spread, relative: 4.1 %
-- explicit monoclinic crystal --
Cell edges a, b, c (rough): 0.512, 0.517, 0.529 nm
Cell angle beta (rough): 99.2 degrees
Cell volume: 0.1382 nm^3
Oxygen site density, 8 per cell: 57.9 per nm^3
Number of random cylinders: 600
Sites from cell volume: 5682
Sites counted, mean: 5682
Sites counted, spread: 10
Vacancies counted, mean: 569
Vacancies counted, spread: 23
Vacancy spread, formula: 23
Oxygen left per hafnium: 1.80
-- vacancies when an input or assumption changes --
Density 9.0 g/cm^3: 506
Diameter 4.5 nm: 441
Diameter 5.5 nm: 659
Deficiency 8 %: 436
Deficiency 12 %: 654
Composition HfO1.9 (5 % of sites): 272
Cone from 5 to 3 nm: 356
Cone, relative change: -35 %
Gaussian edge, half maximum at d/2: 786
Gaussian edge, relative change: 44 %
Trial linear lattice expansion: 1 %
Change of count from it: -2.9 %
Thermal expansion coefficient (rough): 6e-06 per K
Temperature rise (rough): 700 K
Change of count from heating: -1.2 %
```
